## Sheet resistance of a Gaussian layer: a model with one basis function

A drive-in conserves the dose of a diffused layer but lowers its concentration. If the mobility rises as the concentration falls, the drive-in therefore lowers the sheet resistance. A single basis function with adjustable height and width gives this dependence in closed form.

### Premises

The semiconductor fills $x\ge 0$ and contains acceptors of concentration $N(x,t)$, with dose $Q=\int_0^\infty N\,dx$. The model rests on four premises.

1. The acceptors diffuse with a constant coefficient $D$, and none cross the surface:

$$\frac{\partial N}{\partial t}=D\frac{\partial^2N}{\partial x^2},\qquad \left.\frac{\partial N}{\partial x}\right|_{x=0}=0. \tag{1}$$

2. At $t=0$ the whole dose lies in a sheet of zero thickness at the surface.
3. When the resistance is measured, the local hole concentration equals $N$. This means full ionisation, local neutrality and no background doping.
4. At every concentration the hole mobility follows the power law

$$\mu(N)=\mu_0\left(\frac{N}{N_r}\right)^{-a},\qquad 0<a<1, \tag{2}$$

where $\mu_0$ is the mobility at the reference concentration $N_r$.

Current flows parallel to the surface, so the conductances of all depths add. With $q$ the elementary charge, the sheet conductance $G=1/R_s$ is

$$G=q\int_0^\infty \mu(N)\,N\,dx=K\int_0^\infty N^{1-a}\,dx,\qquad K=q\mu_0N_r^{\,a}. \tag{3}$$

### The one-function solution

Take a single Gaussian with surface concentration $N_s(t)$ and width $L(t)$:

$$N(x,t)=N_s(t)\,e^{-x^2/L(t)^2}. \tag{4}$$

Its slope vanishes at $x=0$, as the boundary condition requires. Substituting it in the diffusion equation and dividing by $N$ gives

$$\frac{1}{N_s}\frac{dN_s}{dt}+\frac{x^2}{L^4}\frac{d(L^2)}{dt}=-\frac{2D}{L^2}+\frac{4Dx^2}{L^4}.$$

Each side consists of a constant and a term in $x^2$. The equation therefore holds at every depth, with no remainder, if

$$\frac{d(L^2)}{dt}=4D,\qquad \frac{1}{N_s}\frac{dN_s}{dt}=-\frac{2D}{L^2}.$$

These two equations make $N_sL$ constant, which expresses conservation of the dose $Q=\tfrac12\sqrt{\pi}\,N_sL$. Premise 2 sets $L(0)=0$, so

$$L=2\sqrt{Dt},\qquad N_s=\frac{Q}{\sqrt{\pi Dt}}. \tag{5}$$

A positive power of a Gaussian is again a Gaussian. The integrand of Eq. (3) is $N_s^{1-a}e^{-(1-a)x^2/L^2}$, so the conductivity profile has the width $L/\sqrt{1-a}$ and reaches deeper than the dopant profile. The condition $a<1$ makes its integral converge. Using $\int_0^\infty e^{-bx^2}dx=\tfrac12\sqrt{\pi/b}$ with $b=(1-a)/(4Dt)$, we obtain

$$\boxed{\frac1{R_s}=q\mu_0N_r^{\,a}\,N_s^{\,1-a}\sqrt{\frac{\pi Dt}{1-a}}} \tag{6}$$

Eliminating $N_s$ with Eq. (5) gives the form in terms of dose:

$$R_s=\frac{\sqrt{1-a}}{q\mu_0N_r^{\,a}}\;Q^{-(1-a)}\,(\pi Dt)^{-a/2}. \tag{7}$$

At fixed $Dt$ the resistance scales as $Q^{-(1-a)}$, more slowly than $1/Q$, because added dopant lowers the mobility. At fixed dose it scales as $(Dt)^{-a/2}$. At fixed surface concentration, Eq. (6) gives $R_s\propto(Dt)^{-1/2}$, because the dose must then grow as $\sqrt{Dt}$.

Define the mean mobility by $1/R_s=qQ\bar\mu$. Equations (5) and (6) give

$$\bar\mu=\frac{\mu(N_s)}{\sqrt{1-a}}. \tag{8}$$

Assigning the surface mobility to all holes would thus overestimate $R_s$ by the factor $1/\sqrt{1-a}$. In the limit $a\to0$, Eq. (7) becomes $R_s=1/(q\mu_0Q)$, independent of the drive-in.

### A boron resistor

Consider a model boron layer in silicon with a surface concentration of 5 × 10¹⁸ cm⁻³ after a drive-in of 3600 s. The assumed parameters are $D$ = 2 × 10⁻¹³ cm²/s, $\mu_0$ = 150 cm²/(V s), $N_r$ = 10¹⁸ cm⁻³ and $a$ = 0.3. All the following numbers belong to this model.

Equation (5) gives $L$ = 537 nm and $Q$ = 2.38 × 10¹⁴ cm⁻². The surface mobility is 92.6 cm²/(V s) and the mean mobility is 111 cm²/(V s). The sheet resistance is 237 Ω per square. Equations (5) and (7) then give the effect of changing the recipe:

| Dose | Time | $N_s$ (cm⁻³) | $R_s$ (Ω per square) | Ratio to first row |
|---|---|---|---|---|
| $Q$ | $t$ | 5 × 10¹⁸ | 237 | 1 |
| $2Q$ | $t$ | 1.00 × 10¹⁹ | 146 | 0.616 |
| $Q$ | $4t$ | 2.50 × 10¹⁸ | 193 | 0.812 |
| $2Q$ | $4t$ | 5.00 × 10¹⁸ | 119 | 1/2 |

In the last row the surface concentration, and with it the mean mobility, is unchanged while the number of holes doubles. The ratio $2^{-(1-a)}4^{-a/2}$ is therefore 1/2 for any $a$ in the allowed range.

To design a layer with prescribed $N_s$ and $R_s$, solve Eq. (6) for the diffusion product:

$$Dt=\frac{1-a}{\pi\,[\,q\,\mu(N_s)\,N_sR_s\,]^2}. \tag{9}$$

A target of 200 Ω per square at the same surface concentration requires a drive-in of 5070 s and, by Eq. (5), a dose of 2.82 × 10¹⁴ cm⁻².

### Comparison with a general profile

The exponents in Eq. (7) follow from the dose and one length. For a profile that decays fast enough at depth, define $\ell^2=Q^{-1}\int_0^\infty x^2N\,dx$. Two integrations by parts in Eq. (1) give $d(\ell^2)/dt=2D$, so premise 2 implies $\ell^2=2Dt$. Now take any family of profiles of fixed shape $f$ with this dose and this second moment:

$$N=\frac{Q}{\ell}\,f\!\left(\frac{x}{\ell}\right),\qquad \int_0^\infty f\,du=\int_0^\infty u^2f\,du=1.$$

Equation (3) becomes

$$G=K\,C_f\,Q^{1-a}(2Dt)^{a/2},\qquad C_f=\int_0^\infty f^{1-a}\,du. \tag{10}$$

Every shape with finite $C_f$ has the same two exponents, and the shape enters through the prefactor. The Gaussian $f=\sqrt{2/\pi}\,e^{-u^2/2}$ has $C_f=(\pi/2)^{a/2}/\sqrt{1-a}$, which reproduces Eq. (7).

A uniform slab with the same two moments has $f=1/\sqrt3$ for $u<\sqrt3$, thickness $\sqrt{6Dt}$ and $C_f=3^{a/2}$. Hence

$$\frac{R_s^{\rm slab}}{R_s}=\frac{(\pi/6)^{a/2}}{\sqrt{1-a}}. \tag{11}$$

For the first row of the table the slab is 657 nm thick and has 257 Ω per square, which is 8.5 % above the Gaussian value. The slab reproduces the exponents. The Gaussian, which solves Eq. (1), also supplies the prefactor.

The fall of $R_s$ during a drive-in does not depend on a fixed shape or on premise 2. Take any smooth positive solution of Eq. (1) for which the following integrals converge and $N^{-a}\,\partial N/\partial x$ vanishes at depth. Differentiating Eq. (3) and integrating by parts gives

$$\frac{dG}{dt}=KD(1-a)\int_0^\infty N^{-a}\frac{\partial^2N}{\partial x^2}\,dx=KD\,a(1-a)\int_0^\infty N^{-1-a}\left(\frac{\partial N}{\partial x}\right)^2dx>0. \tag{12}$$

For the Gaussian, $\partial N/\partial x=-2xN/L^2$, and the last expression equals $2aDG/L^2=aG/(2t)$. This is the rate implied by $G\propto t^{a/2}$ in Eq. (7).

### Effect of a background

Relax premise 3 by adding a uniform donor concentration $N_B<N_s$. The junction lies at $x_j=L\sqrt\lambda$, where $\lambda=\ln(N_s/N_B)$. Take the hole concentration as $N-N_B$ up to $x_j$ and zero beyond, and keep Eq. (2) as a function of the acceptor concentration. The sheet conductance is then $G_B=K\int_0^{x_j}N^{-a}(N-N_B)\,dx$. With $u=x/L$, its relative deficit is

$$1-\frac{G_B}{G}=\operatorname{erfc}\sqrt{(1-a)\lambda}+2\sqrt{\frac{1-a}{\pi}}\;\frac{N_B}{N_s}\int_0^{\sqrt\lambda}e^{au^2}\,du. \tag{13}$$

The first term is the share of the tail beyond the junction, and the second is the loss of holes by compensation above it. For the first row of the table and an assumed $N_B$ = 10¹⁵ cm⁻³, the two terms are 0.055 % and 0.18 %. In this model, Eq. (6) therefore gives the sheet conductance of the boron layer to better than one percent with the background present.